# Gell-Mann–Low formula and cancellation of vacuum diagrams

## Conventions and result

We use atomic units, with $\hbar=1$ and energies in hartree. The Hamiltonian is $H(g)=H_0+gV$, with

$$H_0=\sum_p\omega_p a_p^\dagger a_p,\qquad V=\frac12\sum_{pqrs}v_{pqrs}\,a_p^\dagger a_q^\dagger a_s a_r .$$

Here $v_{pqrs}=\langle pq|r_{12}^{-1}|rs\rangle$ is the instantaneous interaction of Coulomb-gauge QED, and $g=1$ is the physical coupling. The model has nonrelativistic electrons, a fixed point nucleus and no transverse photons. The set of spin orbitals is finite, so all operators are finite matrices.

The "vacuum" $|0\rangle$ is a closed-shell determinant, the nondegenerate ground state of $H_0$ with energy $E_0$. Spectra and gaps refer to its electron number. The normalised eigenstate of $H(g)$ that grows from it is $|\Omega\rangle$, with energy $E_0+\Delta E(g)$ and $\Delta E=\sum_{n\ge1}g^nE_n$.

Define $O_I(t)=e^{iH_0t}Oe^{-iH_0t}$ and $O_H(t)=e^{iHt}Oe^{-iHt}$ for any product $O$ of field operators. The symbol $T$ puts later times to the left, with a sign for each fermion exchange. For a switching rate $\epsilon>0$ and $t>t'$,

$$U(t,t')=T\exp\Big[-ig\int_{t'}^{t}ds\,e^{-\epsilon|s|}V_I(s)\Big],$$

with $U(t',t)=U(t,t')^\dagger$ and $S=U(\infty,-\infty)$. Write $N=\langle0|T\,O_{1I}(t_1)\cdots O_{mI}(t_m)\,S|0\rangle$, where $T$ also orders the vertices inside $S$. The results are

$$\langle\Omega|T\,O_{1H}(t_1)\cdots O_{mH}(t_m)|\Omega\rangle=\lim_{\epsilon\to0}\frac{N}{\langle0|S|0\rangle},\tag{1}$$

$$\langle0|S|0\rangle=e^{C}=\exp\Big[-\frac{2i\Phi}{\epsilon}+O(\epsilon)\Big],\qquad \Phi(g)=\int_0^g\Delta E(\lambda)\,\frac{d\lambda}{\lambda},\tag{2}$$

$$\Delta E=\lim_{\epsilon\to0}D,\qquad D=i\epsilon g\,\partial_g\ln\langle0|U(0,-\infty)|0\rangle.\tag{3}$$

In (2), $C$ is the sum of connected vacuum diagrams. The phase is the time integral of the level shift:

$$\frac{2\Phi}{\epsilon}=\int_{-\infty}^{\infty}\Delta E\big(ge^{-\epsilon|t|}\big)\,dt=\sum_{n\ge1}g^nE_n\,\frac{2}{n\epsilon}.$$

Order $n$ of the shift therefore acts for an effective time $2/(n\epsilon)$.

Both routes use the states $|\psi^{\rm in}\rangle=U(0,-\infty)|0\rangle$ and $|\psi^{\rm out}\rangle=U(0,\infty)|0\rangle$. For $t_1>\dots>t_m$, the composition law of $U$ gives

$$N=\langle\psi^{\rm out}|O_{1\epsilon}(t_1)\cdots O_{m\epsilon}(t_m)|\psi^{\rm in}\rangle,\qquad\langle0|S|0\rangle=\langle\psi^{\rm out}|\psi^{\rm in}\rangle.\tag{4}$$

Here $O_\epsilon(t)=U(0,t)O_I(t)U(t,0)$, which tends to $O_H(t)$ as $\epsilon\to0$ at fixed $t$. Other time orders bring the same sign to both sides of (1).

## Route 1: Dyson series and Wick's theorem

### Vacuum diagrams exponentiate

Wick's theorem turns each Dyson term into a sum of complete contractions, with propagator

$$\langle0|T\,a_p(t)a_q^\dagger(t')|0\rangle=\delta_{pq}e^{-i\omega_p(t-t')}\big[(1-f_p)\theta(t-t')-f_p\,\theta(t'-t)\big].$$

The occupation $f_p$ is 0 or 1, and within one vertex the bracket is $-f_p$. Each vertex is even in fermion operators, so a diagram equals the product of its connected pieces without an extra sign.

Let $w_k$ be the sum of connected contractions of $k$ labelled vertices, including their factors $-ige^{-\epsilon|t|}$ and time integrals. There are $n!/\prod_k[m_k!\,(k!)^{m_k}]$ ways to split $n$ vertices into $m_k$ clusters of each size $k$. The $n!$ cancels the $1/n!$ of the Dyson series, leaving

$$\langle0|S|0\rangle=\prod_{k\ge1}\sum_{m_k\ge0}\frac{1}{m_k!}\Big(\frac{w_k}{k!}\Big)^{m_k}=e^{C},\qquad C=\sum_{k\ge1}\frac{w_k}{k!}.$$

### Vacuum diagrams cancel

Let $l_j$ sum the contractions of the operators $O$ with $j$ vertices, each vertex linked by some path to an $O$. Let $z_k$ sum all vacuum contractions of $k$ vertices. Choosing the $j$ linked vertices among $n$ gives

$$N=\sum_n\frac1{n!}\sum_{j=0}^n\binom nj l_j\,z_{n-j}=\Big(\sum_j\frac{l_j}{j!}\Big)\langle0|S|0\rangle.$$

At every order and every $\epsilon$, the ratio in (1) is thus the sum of diagrams without vacuum bubbles.

### The limit exists order by order

Expand $|\psi^{\rm in}\rangle=\sum_ng^n|\psi_n\rangle$, with $|\psi_0\rangle=|0\rangle$. Doing the nested time integrals from the earliest time onward gives

$$|\psi_n\rangle=-i\int_{-\infty}^0dt\,e^{[n\epsilon+i(H_0-E_0)]t}\,V|\psi_{n-1}\rangle=\frac{1}{E_0-H_0+in\epsilon}V|\psi_{n-1}\rangle.\tag{5}$$

Clear the denominator, multiply by $g^n$ and sum. Since $ng^n=g\partial_g g^n$,

$$(H-E_0)|\psi^{\rm in}\rangle=i\epsilon g\,\partial_g|\psi^{\rm in}\rangle.$$

Put $|\psi^{\rm in}\rangle=e^W|\chi\rangle$ with $\langle0|\chi\rangle=1$. By the counting above, $W$ is the sum of connected vacuum diagrams with all vertices at negative times. With $D=i\epsilon g\,\partial_gW$,

$$(H-E_0-D)|\chi\rangle=i\epsilon g\,\partial_g|\chi\rangle.\tag{6}$$

Expand $|\chi\rangle=\sum_{n\ge0}g^n|\chi_n\rangle$ and $D=\sum_{n\ge1}g^nD_n$. Projecting (6) on $|0\rangle$ and with $Q=1-|0\rangle\langle0|$ gives, for $n\ge1$,

$$D_n=\langle0|V|\chi_{n-1}\rangle,\qquad|\chi_n\rangle=\frac{Q}{E_0-H_0+in\epsilon}\Big[V|\chi_{n-1}\rangle-\sum_{k=1}^{n-1}D_k|\chi_{n-k}\rangle\Big].\tag{7}$$

Because $E_0$ is nondegenerate, no denominator in (7) vanishes at $\epsilon=0$. By induction from $|\chi_0\rangle=|0\rangle$, every $D_n$ and $|\chi_n\rangle$ is regular there, so the right side of (6) tends to zero. The limit $|\bar\chi\rangle$ of $|\chi\rangle$ is therefore the eigenvector $|\Omega\rangle/\langle0|\Omega\rangle$, and $D_n\to E_n$. This proves (3).

Integrating $D$ over $g$ gives

$$W=\sum_{n\ge1}\frac{g^nD_n}{in\epsilon}=-\frac{i\Phi}{\epsilon}+c+O(\epsilon),$$

with $c$ independent of $\epsilon$. The state $|\psi^{\rm out}\rangle$ obeys (5) with $\epsilon\to-\epsilon$, so it has the same $c$ and $|\bar\chi\rangle$ and the opposite phase $+i\Phi/\epsilon$. Unitarity requires $e^{c+c^*}\langle\bar\chi|\bar\chi\rangle=1$, so the overlap in (4) gives (2). In the ratio of the two expressions (4) the exponentials cancel, leaving the normalised expectation value in $|\bar\chi\rangle$, which is (1).

## Route 2: adiabatic evolution at fixed coupling

### Removing the dynamical phase

Assume that the level $E_0+\Delta E(\lambda)$ of $H(\lambda)$ stays nondegenerate for $0\le\lambda\le g$. Its eigenvector is then smooth in $\lambda$. With a prime for $\partial_\lambda$, fix its phase by $\langle\Omega|\Omega'\rangle=0$ and $|\Omega(0)\rangle=|0\rangle$. Define $K=H(\lambda)-E_0-\Delta E(\lambda)$, so that $K|\Omega\rangle=0$.

For $t\le0$ use $\lambda=ge^{\epsilon t}$ as the variable, so that $\partial_t=\epsilon\lambda\,\partial_\lambda$. Write the Schrödinger-picture state as

$$e^{-iH_0t}U(t,-\infty)|0\rangle=e^{-iE_0t-i\Phi(\lambda)/\epsilon}\,|\phi\rangle.$$

Since $\lambda\Phi'=\Delta E$, the Schrödinger equation becomes

$$i\epsilon\lambda\,|\phi'\rangle=K|\phi\rangle,\qquad|\phi(0)\rangle=|0\rangle.\tag{8}$$

The solution is unique, because a Hermitian $K$ conserves the distance between two solutions. Equation (8) does not contain $g$, so one function $|\phi(\lambda)\rangle$ serves for all $g$, and $|\psi^{\rm in}\rangle=e^{-i\Phi(g)/\epsilon}|\phi(g)\rangle$.

### Bounding the deviation

The gap makes $K$ invertible on the states orthogonal to $|\Omega\rangle$, which include $|\Omega'\rangle$. Hence there is a smooth $|\eta\rangle$ orthogonal to $|\Omega\rangle$ with $K|\eta\rangle=\lambda|\Omega'\rangle$ and $|\eta(0)\rangle=0$. By (8), the remainder $|\xi\rangle=|\phi\rangle-|\Omega\rangle-i\epsilon|\eta\rangle$ obeys

$$|\xi'\rangle=-\frac{i}{\epsilon\lambda}K|\xi\rangle-i\epsilon|\eta'\rangle,\qquad|\xi(0)\rangle=0.$$

The first term does not change the norm, so $\|\xi(g)\|\le\epsilon\int_0^g\|\eta'\|\,d\lambda$. The same expression bounds $\epsilon\|\eta(g)\|$, and therefore

$$\|\phi(g)-\Omega(g)\|\le2\epsilon\int_0^g\|\eta'\|\,d\lambda=O(\epsilon).$$

For $t\ge0$ the argument repeats with $\epsilon\to-\epsilon$. Thus

$$|\psi^{\rm in}\rangle=e^{-i\Phi/\epsilon}\big[|\Omega\rangle+O(\epsilon)\big],\qquad|\psi^{\rm out}\rangle=e^{+i\Phi/\epsilon}\big[|\Omega\rangle+O(\epsilon)\big].$$

### Reading off the results

Inserting these states in (4) gives $\langle0|S|0\rangle=e^{-2i\Phi/\epsilon}[1+O(\epsilon)]$, the value stated in (2). The numerator $N$ carries the same phase, which cancels in the ratio and leaves (1).

For the shift, differentiate $\ln\langle0|\psi^{\rm in}\rangle=-i\Phi/\epsilon+\ln\langle0|\phi\rangle$ and use (8):

$$D=\Delta E+\frac{\langle0|K|\phi\rangle}{\langle0|\phi\rangle}.$$

Since $K|\phi\rangle=K(|\phi\rangle-|\Omega\rangle)=O(\epsilon)$, equation (3) follows provided $\langle0|\Omega\rangle\ne0$.

## What each route assumes

Both routes use a finite orbital set, a nondegenerate $|0\rangle$, exponential switching, and times $t_j$ held fixed as $\epsilon\to0$.

| | Route 1 | Route 2 |
|---|---|---|
| Meaning of the limit | Each coefficient of a formal series in $g$ | Fixed $g$ |
| Gap | At $\lambda=0$ | Throughout $0\le\lambda\le g$ |
| Operator structure | Quadratic $H_0$, determinant reference and even $V$, for Wick's theorem | Hermitian $H_0$ and $V$ |
| Overlap of $\Omega$ with the reference | Invertible as a series, since it starts at 1 | Assumed nonzero for (3) |
| Value at $g=1$ | Needs a convergent series | Needs no expansion |
| Form of the vacuum factor | Exponential of connected diagrams | Phase accumulated by the level shift |

## The ground state of Li⁺

Take hydrogenic orbitals with $Z=3$ and $|0\rangle=|1s^2\rangle$. Then $E_0=-Z^2$, and the lowest excitation energy of $H_0$ is $\delta=3Z^2/8$. With $x=Zr$, the reduced radial functions of $1s$ and $2s$ are $P_1=2xe^{-x}$ and $P_2=x(1-x/2)e^{-x/2}/\sqrt2$. Their Coulomb integrals are

$$(ij|kl)=Z\int_0^\infty\!\!\int_0^\infty\frac{P_i(x)P_j(x)\,P_k(y)P_l(y)}{\max(x,y)}\,dx\,dy.$$

The one-vertex vacuum diagrams are the direct and exchange contractions. Exchange vanishes between opposite spins and cancels the $p=q$ terms, so

$$E_1=\frac12\sum_{pq}f_pf_q\,(v_{pqpq}-v_{pqqp})=(11|11)=\frac{5Z}{8}.$$

This is 1.875 hartree, or 51.02 eV.

**Premises of Route 2.** Since $V\ge0$, the min–max principle keeps every excited level at or above $E_0+\delta$. The trial state $|0\rangle$ gives $\Delta E(\lambda)\le5Z\lambda/8$. For $0\le\lambda\le1$ the gap is therefore at least $\delta-5Z/8=1.50$ hartree. A state orthogonal to $|0\rangle$ has mean energy at least $E_0+\delta$, so $\langle0|\Omega\rangle\ne0$.

**A two-orbital model.** Assume that the orbital set consists of $1s$ and $2s$; the numbers that follow belong to this model. Spin conservation confines the evolution to the singlets $1s^2$, $1s2s$ and $2s^2$. In this basis $H_0-E_0=\mathrm{diag}(0,\delta,2\delta)$ and

$$V=\begin{pmatrix}(11|11)&\sqrt2\,(11|12)&(12|12)\\ \sqrt2\,(11|12)&(11|22)+(12|12)&\sqrt2\,(12|22)\\ (12|12)&\sqrt2\,(12|22)&(22|22)\end{pmatrix}=\begin{pmatrix} 1.8750 & 0.3791 & 0.0658 \\ 0.3791 & 0.6955 & 0.0364 \\ 0.0658 & 0.0364 & 0.4512 \end{pmatrix}.$$

**Route 1.** By Kato's bound for an isolated eigenvalue, the series for $\Delta E$ converges for $|g|<\delta/(v_{\max}-v_{\min})=2.19$, where $v_{\max}$ and $v_{\min}$ are the extreme eigenvalues of $V$. This range includes $g=1$. Recursion (7) at $\epsilon=0$ gives $E_2=-0.04323$ and $E_3=-0.01494$, and the sum through sixth order is 1.81072 hartree.

**Route 2.** Diagonalising $H(\lambda)$ gives $\Delta E(1)=1.81074$ hartree, or 49.27 eV, and $\Phi(1)=1.8470$ hartree.

**Finite switching rate.** The series (5) converges for every $\epsilon>0$, because $\|\psi_n\|\le\|V\|^n/(n!\,\epsilon^n)$. The matrices are real, so $|\psi^{\rm out}\rangle$ is the complex conjugate of $|\psi^{\rm in}\rangle$. The table sums (5) through $n=32$ at $g=1$. In it, $M$ is the ratio in (1) for the single operator $V$ at $t=0$, and $\rho=|e^{2i\Phi/\epsilon}\langle0|S|0\rangle-1|$. The last row holds the limits given by (1)–(3), with $\Delta E$ and $\langle\Omega|V|\Omega\rangle$ from diagonalisation.

| $\epsilon$ (hartree) | Re $D$ (hartree) | Im $D$ (hartree) | Re $M$ (hartree) | Im $M$ (hartree) | $\rho$ |
|---|---|---|---|---|---|
| 1 | 1.8273 | -0.0237 | 1.7662 | -0.0632 | 0.0087 |
| 0.5 | 1.8173 | -0.0162 | 1.7374 | -0.0447 | 0.0058 |
| 0.25 | 1.8128 | -0.0093 | 1.7239 | -0.0261 | 0.0033 |
| $\to0$ | 1.8107 | 0 | 1.7177 | 0 | 0 |